# Why isotropic chlorination can still give directional silicon etching: verification in Python

```python
"""Why isotropic chlorination can give directional silicon etching.

Result under test: for straight ion paths with slope width
sigma = sqrt(T/(2E)), a vertical wall
near the trench top receives f = sigma/sqrt(2 pi) of the open-surface ion flux.
The wall/floor removal ratio in one cycle is
    r = (1 - exp(-f D)) / (1 - exp(-D)),   D = Y F / N.
E: axial ion energy, T: transverse ion temperature energy, F: ion dose,
Y: Si atoms removed per ion on a chlorinated surface, N: removable Si per area.
Image attraction of ions to the walls is left out; it would roughly double
the wall flux here.
Lengths in the trench are in nm; process parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)
q = const.e
k_ev = const.k / q

# ---------- inputs ----------
width, depth = 50.0, 200.0             # nm
ion_energy, ion_temp = 50.0, 0.10      # eV
electron_temp = 3.0                    # eV
ion_mass = 39.95 * const.atomic_mass   # argon, kg
current = 0.2                          # mA/cm2
ion_time = 5.0                         # s
yield_cl, yield_bare = 0.3, 0.01       # Si atoms per ion
threshold = 10.0                       # eV, chlorinated surface
cl2_mass = 70.9 * const.atomic_mass    # kg
cl2_pressure, cl2_time = 10.0, 5.0     # mTorr, s
sticking = 0.1                         # Cl2 on clean Si
wafer_temp = 300.0                     # K
desorb_energy, attempt = 2.6, 1e13     # eV, 1/s
ar_pressure = 2.0                      # mTorr
cross_exchange, cross_scatter = 4e-15, 1.5e-15   # cm2
tilt_deg = 2.0

# ---------- derived quantities ----------
lattice = const.value('lattice parameter of silicon')
site_density = 2 / lattice**2 * 1e-4   # 1/cm2, one (001) layer
layer = lattice / 4 * 1e9              # nm
ion_flux = current * 1e-3 / q          # 1/(cm2 s)
ion_dose = ion_flux * ion_time
D = yield_cl * ion_dose / site_density
sigma = np.sqrt(ion_temp / (2 * ion_energy))
f = sigma / np.sqrt(2 * np.pi)


def wall_flux(z):
    return f * (1 - np.exp(-width**2 / (2 * sigma**2 * z**2)))


def floor_flux(x):
    reach = sigma * depth
    return norm.cdf((width - x) / reach) - norm.cdf(-x / reach)


def removed(dose):
    return -np.expm1(-dose)


def ratio(dose, flux_fraction=f):
    return removed(flux_fraction * dose) / removed(dose)


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b, rel)


# ---------- ray tracing of ions from sampled velocities ----------
count = 2_000_000
start = rng.random(count) * width
thermal = np.sqrt(ion_temp * q / ion_mass)
vx = rng.normal(0, thermal, count)
bohm = np.sqrt(electron_temp * q / ion_mass)
vz_edge = bohm + rng.normal(0, thermal, count)
sheath_drop = ion_energy - electron_temp / 2
vz = np.sqrt(vz_edge**2 + 2 * q * sheath_drop / ion_mass)
slope = vx / vz


def traced_wall(slopes, z1, z2):
    """Relative flux on the left wall between two depths."""
    left = slopes < 0
    z_hit = start[left] / -slopes[left]
    hits = np.count_nonzero((z_hit > z1) & (z_hit < z2))
    return hits * width / (count * (z2 - z1))


traced_top = traced_wall(slope, 1e-9, depth)
close(traced_top, f, 0.02)
deep_mean = quad(wall_flux, 1000, 1200)[0] / 200
close(traced_wall(slope, 1000, 1200), deep_mean, 0.02)
assert deep_mean < 0.8 * f             # the shadowing factor is really tested

# Floor flux, without and with specular reflection at the walls.
landing = start + slope * depth
corner_direct = np.count_nonzero((landing > 0) & (landing < 1)) * width / count
close(corner_direct, quad(floor_flux, 0, 1)[0], 0.03)
bounced = landing.copy()
for _ in range(4):
    bounced = np.abs(bounced)
    bounced = width - np.abs(width - bounced)
corner_reflected = np.count_nonzero(bounced < 1) * width / count
close(corner_reflected, 1.0, 0.03)

# Energy of wall ions normal to the wall.
left = slope < 0
on_wall = np.zeros(count, bool)
on_wall[left] = start[left] / -slope[left] < depth
normal_energy = 0.5 * ion_mass * vx[on_wall]**2 / q
close(normal_energy.mean(), ion_temp, 0.03)
close(np.mean(normal_energy > 3 * ion_temp), np.exp(-3), 0.07)

# Wall tilted so that it faces slightly upward.
t = np.tan(np.radians(tilt_deg))
tilt_flux = sigma * norm.pdf(t / sigma) + t * norm.cdf(t / sigma)
approach = -slope + t
hit = approach > 0
tilt_hits = np.count_nonzero(start[hit] / approach[hit] < depth)
close(tilt_hits * width / (count * depth), tilt_flux, 0.02)

# ---------- isotropic gas: same trench, cosine-law entry ----------
sin_polar = np.sqrt(rng.random(count))
tan_polar = sin_polar / np.sqrt(1 - sin_polar**2)
gas_slope = tan_polar * np.cos(2 * np.pi * rng.random(count))


def gas_wall(z):
    return 0.5 * (1 - z / np.hypot(z, width))


close(traced_wall(gas_slope, 0, 5), quad(gas_wall, 0, 5)[0] / 5, 0.03)
close(traced_wall(gas_slope, 180, 200), quad(gas_wall, 180, 200)[0] / 20, 0.05)
gas_floor = (width / 2) / np.hypot(width / 2, depth)
gas_landing = start + gas_slope * depth
centre_hits = np.count_nonzero(np.abs(gas_landing - width / 2) < 1)
close(centre_hits * width / (2 * count), gas_floor, 0.06)

# ---------- chlorination ----------
mtorr = const.torr * 1e-3
cl2_flux = cl2_pressure * mtorr / np.sqrt(
    2 * np.pi * cl2_mass * const.k * wafer_temp) * 1e-4
exposure = 2 * sticking * cl2_flux * cl2_time / site_density
K_wall, K_floor = exposure * gas_wall(depth), exposure * gas_floor
cover_wall, cover_floor = K_wall / (1 + K_wall), K_floor / (1 + K_floor)
for K, cover in ((K_wall, cover_wall), (K_floor, cover_floor)):
    sol = solve_ivp(lambda u, y: (1 - y)**2, (0, K), [0.0],
                    rtol=1e-9, atol=1e-11)
    close(1 - sol.y[0, -1], 1 - cover, 1e-4)


# ---------- thermal removal ----------
def desorb_rate(temp):
    return attempt * np.exp(-desorb_energy / (k_ev * temp))


clear_temp = brentq(lambda x: np.log(desorb_rate(x) * ion_time), 300, 3000)
assert desorb_rate(wafer_temp) * ion_time < 1e-12


# ---------- removal by random hits on discrete sites ----------
def simulated_removal(ions_per_site, sites=400_000):
    ions = rng.poisson(ions_per_site * sites)
    targets = rng.integers(sites, size=ions)
    gone = np.zeros(sites, bool)
    gone[targets[rng.random(ions) < yield_cl]] = True
    return gone.mean()


per_site = ion_dose / site_density
sim_floor = simulated_removal(per_site)
sim_wall = simulated_removal(per_site * traced_top)
close(sim_floor, removed(D), 0.01)
close(sim_wall / sim_floor, ratio(D), 0.06)
doses = np.geomspace(1e-4, 3e3, 500)
assert np.all(np.diff(ratio(doses)) > 0)
close(ratio(1e-6), f, 1e-4)
close(ratio(1e4), 1.0, 1e-6)

# ---------- many cycles: bound on mean undercut, straight ion paths ----------
floor_step = layer * removed(D)
cycles = int(round(depth / floor_step))
area = sum(f * D * layer * n * floor_step for n in range(1, cycles + 1))
undercut = 0.5 * depth * f * D / removed(D)
close(area / depth, undercut, 0.005)   # discrete cycles: error about 1/cycles


# ---------- neglected effects ----------
def bare_loss(time):
    """Sputtered thickness (nm) of floor sites already cleared."""
    dose = yield_cl * ion_flux * time / site_density
    atoms = yield_bare * ion_flux * time * (1 - removed(dose) / dose)
    return atoms / site_density * layer


cleared_time = quad(lambda x: removed(D * x / ion_time), 0, ion_time)[0]
close(bare_loss(ion_time),
      yield_bare * ion_flux * cleared_time / site_density * layer, 1e-8)

j_si = current * 10                    # A/m2
sheath = np.sqrt(4 * const.epsilon_0 / (9 * j_si)
                 * np.sqrt(2 * q / ion_mass)) * sheath_drop**0.75


def inverse_field(volt):
    return 1 / np.sqrt(4 * j_si / const.epsilon_0
                       * np.sqrt(ion_mass * volt / (2 * q)))


close(quad(inverse_field, 0, sheath_drop)[0], sheath, 1e-5)
gas_density = ar_pressure * mtorr / (const.k * wafer_temp) * 1e-6
p_exchange = -np.expm1(-gas_density * cross_exchange * sheath * 100)
p_scatter = -np.expm1(-gas_density * cross_scatter * sheath * 100)
f_scatter = f * (1 - p_scatter) + 0.5 * p_scatter

charge_slope = 1.0 * depth / (2 * ion_energy * width)
speed = np.sqrt(2 * ion_energy * q / ion_mass)
accel = q * 1.0 / (width * 1e-9) / ion_mass
path = solve_ivp(lambda time, y: [y[1], accel, speed],
                 (0, depth * 1e-9 / speed), [0, 0, 0],
                 rtol=1e-9, atol=1e-16)
close(path.y[1, -1] / speed, charge_slope, 1e-6)
charge_shift = 0.5 * charge_slope * depth
close(path.y[0, -1] * 1e9, charge_shift, 1e-5)

# ---------- output ----------
print(f"Trench width, depth: {width:.0f}, {depth:.0f} nm")
print(f"Ion axial energy: {ion_energy:.0f} eV")
print(f"Ion transverse temperature energy: {ion_temp:.2f} eV")
print(f"Ion current density: {current:.1f} mA/cm2")
print(f"Ion flux: {ion_flux:.3e} 1/(cm2 s)")
print(f"Ion step: {ion_time:.0f} s; dose: {ion_dose:.3e} 1/cm2")
print(f"Yield chlorinated, bare: {yield_cl}, {yield_bare} Si/ion")
print(f"Removable Si: {site_density:.3e} 1/cm2; layer {layer:.4f} nm")
print(f"Cl2 pressure, time: {cl2_pressure:.0f} mTorr, {cl2_time:.0f} s")
print(f"Cl2 sticking on clean Si: {sticking}")
print(f"Cl2 flux on open surface: {cl2_flux:.3e} 1/(cm2 s)")
print(f"Direct Cl2 fraction, wall foot: {gas_wall(depth):.4f}")
print(f"Direct Cl2 fraction, floor centre: {gas_floor:.4f}")
print(f"Adsorption exposure K, wall foot: {K_wall:.1f}")
print(f"Adsorption exposure K, floor centre: {K_floor:.1f}")
print(f"Cl coverage, wall foot: {cover_wall:.4f}")
print(f"Cl coverage, floor centre: {cover_floor:.4f}")
print(f"Desorption barrier: {desorb_energy} eV; prefactor {attempt:.0e} 1/s")
print(f"Desorption rate at {wafer_temp:.0f} K: "
      f"{desorb_rate(wafer_temp):.1e} 1/s")
print(f"Temperature for rate*ion step = 1: {clear_temp:.0f} K")
print(f"Slope width sigma: {sigma:.5f} = "
      f"{np.degrees(np.arctan(sigma)):.2f} degrees")
print(f"Wall/open ion flux f, formula: {f:.5f}")
print(f"Wall/open ion flux, ray tracing: {traced_top:.5f}")
print(f"Wall flux at foot / flux at top: {wall_flux(depth) / f:.6f}")
print(f"Mean normal energy of wall ions: {normal_energy.mean():.3f} eV")
print(f"Removal threshold used: {threshold:.0f} eV")
print(f"Smooth-wall fraction above threshold: "
      f"{np.exp(-threshold / ion_temp):.1e}")
print(f"Reduced floor dose D: {D:.3f}; wall dose fD: {f * D:.4f}")
print(f"Floor layer removed: {removed(D):.4f}; simulated {sim_floor:.4f}")
print(f"Wall layer removed: {removed(f * D):.4f}; simulated {sim_wall:.4f}")
print(f"Floor loss per cycle: {floor_step:.4f} nm")
print(f"Wall loss per cycle: {layer * removed(f * D):.5f} nm")
print(f"Wall/floor removal ratio r: {ratio(D):.4f}")
for time in (1, 25, 50):
    print(f"r for ion step {time} s: {ratio(D * time / ion_time):.4f}")
print(f"r for isotropic energetic flux, wall top/open floor: {ratio(D, 0.5):.3f}")
print(f"Cycles for full depth: {cycles}")
print(f"Straight-path bound on mean undercut per wall: {undercut:.2f} nm")
print(f"Corner floor flux, direct ions: {floor_flux(0.0):.3f}")
print(f"Corner flux with reflection, ray tracing: {corner_reflected:.3f}")
print(f"Corner layer removed, direct ions: {removed(D * floor_flux(0.0)):.3f}")
print(f"Flux ratio per height, wall tilt {tilt_deg:.0f} deg: {tilt_flux:.4f}")
print(f"Bare Si sputtered in 5 s, 50 s: "
      f"{bare_loss(5):.4f}, {bare_loss(50):.4f} nm")
print(f"Electron temperature energy: {electron_temp:.0f} eV")
print(f"Sheath width: {sheath * 1e3:.2f} mm; Ar {ar_pressure:.0f} mTorr")
print(f"Cross sections exchange, scattering: "
      f"{cross_exchange:.1e}, {cross_scatter:.1e} cm2")
print(f"Charge-exchange probability in sheath: {p_exchange:.4f}")
print(f"Scattering probability in sheath: {p_scatter:.4f}")
print(f"f if scattered ions were isotropic: {f_scatter:.4f}")
print(f"r if scattered ions were isotropic: {ratio(D, f_scatter):.4f}")
print(f"Slope gained from 1 V between walls: {charge_slope:.3f}")
print(f"Sideways shift from 1 V between walls: {charge_shift:.1f} nm")
print("OK")
```

Running it gives:

```
Trench width, depth: 50, 200 nm
Ion axial energy: 50 eV
Ion transverse temperature energy: 0.10 eV
Ion current density: 0.2 mA/cm2
Ion flux: 1.248e+15 1/(cm2 s)
Ion step: 5 s; dose: 6.242e+15 1/cm2
Yield chlorinated, bare: 0.3, 0.01 Si/ion
Removable Si: 6.781e+14 1/cm2; layer 0.1358 nm
Cl2 pressure, time: 10 mTorr, 5 s
Cl2 sticking on clean Si: 0.1
Cl2 flux on open surface: 2.409e+18 1/(cm2 s)
Direct Cl2 fraction, wall foot: 0.0149
Direct Cl2 fraction, floor centre: 0.1240
Adsorption exposure K, wall foot: 53.0
Adsorption exposure K, floor centre: 440.6
Cl coverage, wall foot: 0.9815
Cl coverage, floor centre: 0.9977
Desorption barrier: 2.6 eV; prefactor 1e+13 1/s
Desorption rate at 300 K: 2.1e-31 1/s
Temperature for rate*ion step = 1: 957 K
Slope width sigma: 0.03162 = 1.81 degrees
Wall/open ion flux f, formula: 0.01262
Wall/open ion flux, ray tracing: 0.01271
Wall flux at foot / flux at top: 1.000000
Mean normal energy of wall ions: 0.100 eV
Removal threshold used: 10 eV
Smooth-wall fraction above threshold: 3.7e-44
Reduced floor dose D: 2.761; wall dose fD: 0.0348
Floor layer removed: 0.9368; simulated 0.9370
Wall layer removed: 0.0342; simulated 0.0342
Floor loss per cycle: 0.1272 nm
Wall loss per cycle: 0.00465 nm
Wall/floor removal ratio r: 0.0365
r for ion step 1 s: 0.0164
r for ion step 25 s: 0.1599
r for ion step 50 s: 0.2942
r for isotropic energetic flux, wall top/open floor: 0.799
Cycles for full depth: 1572
Straight-path bound on mean undercut per wall: 3.72 nm
Corner floor flux, direct ions: 0.500
Corner flux with reflection, ray tracing: 1.005
Corner layer removed, direct ions: 0.749
Flux ratio per height, wall tilt 2 deg: 0.0371
Bare Si sputtered in 5 s, 50 s: 0.0083, 0.1205 nm
Electron temperature energy: 3 eV
Sheath width: 1.21 mm; Ar 2 mTorr
Cross sections exchange, scattering: 4.0e-15, 1.5e-15 cm2
Charge-exchange probability in sheath: 0.0306
Scattering probability in sheath: 0.0116
f if scattered ions were isotropic: 0.0183
r if scattered ions were isotropic: 0.0525
Slope gained from 1 V between walls: 0.040
Sideways shift from 1 V between walls: 4.0 nm
OK
```
